\section{Near-surface vacancy dose from recoil displacement}

We count the point defects that an implant leaves in a film $0<x<d$, with the depth $x$ measured from the surface along the beam. Each displaced atom leaves one vacancy where it starts and one interstitial where it stops, and each stopped ion adds one interstitial. No atom leaves through the surface, so there is no sputtering, and the depth scale is held fixed. All species count alike: an atom thrown into the film from below is an interstitial.

A dose is a number per unit area. Let $Q$ be the net vacancy dose in the film (vacancies minus interstitials), $\Phi_s$ the ion dose stopped in it, and $N_d(x)$ the number of displacements per unit volume. The shift $s$ of a recoil is its final depth minus its initial depth. Averaged over all atoms displaced at $x$, it has the mean $\delta(x)$ and the mean square $M(x)$.

\subsection{A three-layer model}

Take three layers of thickness $a=d/2$. Layers 1 and 2 form the film, and layer 3 lies beneath it. A displaced atom shifts by $+a$ with probability $p$, shifts by $-a$ with probability $q$, and otherwise keeps its depth. In layer 1 the backward shift is forbidden, and the atom keeps its depth instead. Below layer 1,
\begin{equation}
\delta=a(p-q),\qquad M=a^2(p+q).
\label{eq:moments}
\end{equation}

Let $n_j$ be the displaced dose and $c_j$ the stopped ion dose in layer $j$. An atom that stays in its layer cancels its own vacancy. The net vacancy dose $Q_j$ of a layer is therefore departures minus arrivals minus ions:
\begin{align}
Q_1&=pn_1-qn_2-c_1,\label{eq:q1}\\
Q_2&=(p+q)n_2-pn_1-qn_3-c_2.\label{eq:q2}
\end{align}
Transfers inside the film cancel in the sum. With $\Phi_s=c_1+c_2$,
\begin{equation}
Q=Q_1+Q_2=pn_2-qn_3-\Phi_s,
\label{eq:sum}
\end{equation}
which is the net recoil dose crossing the plane $x=d$, less the stopped ions.

For uniform damage $n_j=aN_d$, and Eqs.~\eqref{eq:moments} and \eqref{eq:sum} give, with no approximation,
\begin{equation}
Q=N_d(d)\,\delta(d)-\Phi_s.
\label{eq:result}
\end{equation}
In this case $Q_1=N_d\delta-c_1$ and $Q_2=-c_2$. Layer 2 receives as many recoils as it loses, so the vacancy excess produced by a forward drift lies in the surface layer.

Now let the damage vary linearly, $N_d(x)=N_d(d)+G\,(x-d)$. Integration over each layer gives $n_j=aN_d(d)+(j-\tfrac52)Ga^2$, and substitution yields
\begin{equation}
Q_1=N_d(a)\,\delta-\tfrac12MG-c_1,\qquad Q_2=Ga\,\delta-c_2,
\end{equation}
\begin{equation}
Q=N_d(d)\,\delta-\tfrac12MG-\Phi_s.
\label{eq:linear}
\end{equation}
The new term survives at $p=q$, where $\delta=0$: for $G>0$, unbiased shifts carry more atoms out of the heavily damaged layer 3 than into it.

\subsection{The general statement}

Let $w(x,s)$ be the normalised distribution of shifts for atoms displaced at $x$, and put $g=N_dw$. A recoil with $s>0$ leaves the film if it starts in $d-s<x<d$. One with $s<0$ enters if it starts in $d<x<d-s$. A single oriented integral counts both with the proper sign:
\begin{equation}
Q+\Phi_s=\int ds\int_{d-s}^{d}g(x,s)\,dx.
\end{equation}
If $g$ is twice continuously differentiable in $x$ between $d-s$ and $d$, Taylor's theorem turns the inner integral into $sg-\tfrac12s^2\partial_xg$, taken at $x=d$, plus a remainder. Hence
\begin{equation}
Q=N_d(d)\,\delta(d)-\frac12\left.\frac{d(N_dM)}{dx}\right|_{x=d}-\Phi_s+R,
\label{eq:general}
\end{equation}
\begin{equation}
|R|\le\frac16\int |s|^3\max_x\left|\partial_x^2g\right|ds,
\end{equation}
with the maximum taken over the same interval. For discrete shifts the integrals over $s$ are sums. In the three-layer model $g$ is linear in $x$ throughout layers 2 and 3, so $R=0$ and Eq.~\eqref{eq:general} coincides with Eq.~\eqref{eq:linear}.

Define the damage scale $L$ by $1/L=|d\ln(N_dM)/dx|$ at $x=d$. For $\delta\neq0$, the second term of Eq.~\eqref{eq:general} has, relative to the first, the magnitude
\begin{equation}
\eta=\frac{M}{2|\delta|L}.
\end{equation}
For a general profile, the net recoil dose $Q+\Phi_s$ thus equals $N_d(d)\,\delta(d)$ to leading order when $\eta\ll1$ and $|R|\ll N_d|\delta|$. Since $M\ge\delta^2$, the first condition requires $|\delta|\ll L$. The converse fails: in the three-layer model with $q=0$, the ratio $\delta/L=pa/L$ tends to zero with $p$, while $\eta=a/(2L)$ stays fixed.

\subsection{A silicon-on-insulator film}

Consider a 300 keV silicon implant of dose $\Phi=10^{14}$ cm$^{-2}$ into a silicon film of thickness $d=100$ nm. Layer 3 is the top of the buried oxide, taken to follow the same damage law and shift probabilities as the film. The beam energy enters through assumed model parameters: $N_d=\Phi(\nu_0+\nu_1x)$ with $\nu_0=4$ nm$^{-1}$ and $\nu_1=0.01$ nm$^{-2}$, probabilities $p=0.008$ and $q=0.002$, and stopped fractions $c_1/\Phi=0.002$ and $c_2/\Phi=0.008$. The numbers below belong to this model.

With $a=50$ nm we find $\delta=0.30$ nm, $M=25$ nm$^2$ and $L=500$ nm. The three layers hold 212.5, 237.5 and 262.5 displacements per ion. Equations~\eqref{eq:q1} and \eqref{eq:q2} give $Q_1/\Phi=1.223$ and $Q_2/\Phi=0.142$. Their sum agrees with Eq.~\eqref{eq:linear}, whose terms are
\begin{equation}
\frac{Q}{\Phi}=1.500-0.125-0.010=1.365.
\end{equation}
Equation~\eqref{eq:result} gives 1.490, which is too large by 9.2\%. Relative to the drift term $N_d(d)\,\delta$, the omitted term has the magnitude $\eta=0.083$, more than a hundred times the ratio $\delta/L=6.0 \times 10^{-4}$.

Recombination removes a vacancy and an interstitial together. It leaves $Q$ unchanged provided that no defect crosses or is absorbed at the boundaries of the film. Complete recombination then leaves $Q=1.365 \times 10^{14}$ cm$^{-2}$ vacancies, which is 0.30\% of those created in the film, at a mean concentration $Q/d=1.4 \times 10^{19}$ cm$^{-3}$. Under the same proviso, the film stays vacancy-rich after a later dopant implant that adds a net interstitial dose smaller than $Q$.